# Peak Temperature of Thermally Stimulated Depolarization by Dopant-Vacancy Dipoles: verification in Python

```python
# Result under test: the first-order thermally stimulated depolarization peak.
# Dipoles relax with tau(T) = tau0*exp(E/kT) while T rises at the rate beta.
# The current J = P/tau peaks at Tm, where tau(Tm) = k*Tm^2/(beta*E), that is
#   Tm = E / (2 k W0( sqrt(E/(k beta tau0))/2 )),  W0 = Lambert function.
# E: activation energy (eV), tau0: prefactor (s), beta: heating rate (K/s),
# P: polarization, x = E/(k Tm). Dipole: vacancy on one of the 12 nearest
# cation sites of a dopant in rock salt, jump rate w1 per site, tau = 1/(2 w1).
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.linalg import expm
from scipy.special import lambertw, expn

k = const.k / const.e  # eV/K


def peak_formula(E, tau0, beta):
    return E / (2 * k * lambertw(0.5 * np.sqrt(E / (k * beta * tau0))).real)


def arrhenius(T, E, tau0):
    return tau0 * np.exp(E / (k * T))


def log_current(T, tau, beta):
    """ln(J/P0) and ln(P/P0) by direct integration of dP/dt = -P/tau."""
    log_P = -cumulative_trapezoid(1 / (beta * tau), T, initial=0)
    return log_P - np.log(tau), log_P


def vertex(T, y):
    """Position of the largest value, refined by a parabola."""
    i = int(np.argmax(y))
    assert 0 < i < len(y) - 1
    a, b, c = y[i - 1], y[i], y[i + 1]
    return T[i] + 0.5 * (T[1] - T[0]) * (a - c) / (a - 2 * b + c)


def half_width(T, log_J):
    above = T[log_J > log_J.max() - np.log(2)]
    return above[-1] - above[0]


# ---------- example parameters (rough, Ca-vacancy dipoles in NaCl) ----------
E = 0.70             # eV
w0 = 5e13            # 1/s, jump prefactor per target site
tau0 = 1 / (2 * w0)  # s
beta = 0.1           # K/s
grid = np.linspace(150, 290, 40001)


def numeric_peak(E_, tau0_, beta_):
    return vertex(grid, log_current(grid, arrhenius(grid, E_, tau0_), beta_)[0])


# ---------- peak formula against integrated current curves ----------
for E_c, tau0_c, beta_c in [(E, tau0, beta), (0.3, 1e-9, 0.5), (0.1, 1.0, 0.1)]:
    T_f = peak_formula(E_c, tau0_c, beta_c)
    T = np.linspace(0.3 * T_f, 1.5 * T_f, 60001)
    log_J, _ = log_current(T, arrhenius(T, E_c, tau0_c), beta_c)
    assert abs(vertex(T, log_J) / T_f - 1) < 1e-6
    rising = np.diff(log_J) > 0
    assert np.count_nonzero(rising[1:] != rising[:-1]) == 1  # a single maximum
    T = np.linspace(1.01 * T_f, 1.5 * T_f, 20001)            # start above Tm
    log_J, _ = log_current(T, arrhenius(T, E_c, tau0_c), beta_c)
    assert np.all(np.diff(log_J) < 0)                        # no peak at all
x_small = 0.1 / (k * T_f)

Tm = peak_formula(E, tau0, beta)
x = E / (k * Tm)
tau_m = arrhenius(Tm, E, tau0)
log_J, log_P = log_current(grid, arrhenius(grid, E, tau0), beta)
width = half_width(grid, log_J)
Tm_num = vertex(grid, log_J)
left = np.exp(np.interp(Tm, grid, log_P))
assert abs(left - np.exp(-x * np.exp(x) * expn(2, x))) < 1e-5

# ---------- sensitivities against shifted numerical peaks ----------
slope_beta = Tm / (x + 2)
slope_E = Tm / E * (x + 1) / (x + 2)
s = 0.01
fd_b = (numeric_peak(E, tau0, beta * np.exp(s))
        - numeric_peak(E, tau0, beta * np.exp(-s))) / (2 * s)
fd_t = (numeric_peak(E, tau0 * np.exp(s), beta)
        - numeric_peak(E, tau0 * np.exp(-s), beta)) / (2 * s)
fd_E = (numeric_peak(E + 1e-3, tau0, beta)
        - numeric_peak(E - 1e-3, tau0, beta)) / 2e-3
assert abs(fd_b / slope_beta - 1) < 1e-3
assert abs(fd_t / slope_beta - 1) < 1e-3
assert abs(fd_E / slope_E - 1) < 1e-3

# ---------- activation energy back from two heating rates ----------
b1, b2 = 0.05, 0.2
T1, T2 = numeric_peak(E, tau0, b1), numeric_peak(E, tau0, b2)
E_back = k * np.log(T1**2 * b2 / (T2**2 * b1)) / (1 / T1 - 1 / T2)
assert abs(E_back - E) < 1e-4

# ---------- vacancy jumps site by site ----------
steps = range(-2, 3)
cube = np.array([(i, j, l) for i in steps for j in steps for l in steps])
r2 = (cube**2).sum(axis=1)
near_sites = cube[r2 == 2]
far_sites = cube[(r2 == 4) & (np.abs(cube).max(axis=1) == 2)]
sites = np.vstack([near_sites, far_sites])
assert len(near_sites) == 12 and len(far_sites) == 6
far = np.arange(18) >= 12
d2 = ((sites[:, None, :] - sites[None, :, :])**2).sum(axis=2)
hop = d2 == 2
to_far, from_far = far[:, None], far[None, :]
A_near = (hop & ~to_far & ~from_far).astype(float)
A_out = (hop & to_far & ~from_far).astype(float)
A_back = (hop & ~to_far & from_far).astype(float)
A_swap = ((d2 == 8) & ~to_far & ~from_far).astype(float)


def generator(w_near, w_out=0.0, w_back=0.0, w_swap=0.0):
    G = w_near * A_near + w_out * A_out + w_back * A_back + w_swap * A_swap
    return G - np.diag(G.sum(axis=0))


start = np.where(far, 0, np.random.default_rng(1).random(18))
for t in (0.2, 1.0):
    later = expm(generator(0.7, w_swap=0.2) * t) @ start
    expected = (sites.T @ start) * np.exp(-2 * (0.7 + 0.2) * t)
    assert np.allclose(sites.T @ later, expected, atol=1e-12)

gap = 0.05      # eV, assumed energy of next-nearest above nearest site
T_pole = 225.0  # K


def heated_sites(open_far):
    """Peak temperature of the current from the heated master equation."""
    dT = 0.05
    edges = np.arange(185, 240, dT)
    far_weight = np.exp(-gap / (k * T_pole)) if open_far else 0.0
    p = np.where(far, far_weight, 1.0) * sites[:, 0]
    moment = [sites[:, 0] @ p]
    for T_mid in edges[:-1] + dT / 2:
        w = w0 * np.exp(-E / (k * T_mid))
        w_out = w if open_far else 0.0
        M = generator(w, w_out, w_out * np.exp(gap / (k * T_mid)))
        p = expm(M * dT / beta) @ p
        moment.append(sites[:, 0] @ p)
    return vertex(edges[:-1] + dT / 2, np.log(-np.diff(moment)))


Tm_sites = heated_sites(False)
assert abs(Tm_sites - Tm) < 0.01  # finite temperature step of 0.05 K
shift_far = heated_sites(True) - Tm_sites

# ---------- poling, frozen polarization, peak current ----------
a = 0.564e-9                   # m, lattice constant, rough
hop_length = a / np.sqrt(2)
dipole = const.e * hop_length  # C m
N = 1e24                       # 1/m^3
field = 1e6                    # V/m
t_pole = 600.0                 # s


def P_eq(T):
    return N * dipole**2 * field / (3 * const.k * T)


cosines = near_sites[:, 0] / np.sqrt(2)
boltz = np.exp(dipole * field * cosines / (const.k * T_pole))
P_sum = N * dipole * (cosines @ boltz) / boltz.sum()
assert abs(P_sum / P_eq(T_pole) - 1) < 1e-3  # terms of order (pF/kT)^2 remain
tau_pole = arrhenius(T_pole, E, tau0)
P_begin = P_eq(T_pole) * (1 - np.exp(-t_pole / tau_pole))


def cooling(t, P):
    T_now = T_pole - beta * t
    return (P_eq(T_now) / P_eq(T_pole) - P) / arrhenius(T_now, E, tau0)


sol = solve_ivp(cooling, (0, (T_pole - 150) / beta),
                [P_begin / P_eq(T_pole)], rtol=1e-9, atol=1e-12)
P0 = sol.y[0, -1] * P_eq(T_pole)
J_peak = P0 * left / tau_m

# ---------- size of neglected effects ----------
nu_barrier = 5e12  # Hz, rough barrier frequency


def tau_tunnel(T):
    wigner = 1 + (const.h * nu_barrier / (const.k * T))**2 / 24
    return arrhenius(T, E, tau0) / wigner


T_tun = vertex(grid, log_current(grid, tau_tunnel(grid), beta)[0])
rate_of_tau = beta * (tau_tunnel(T_tun + 0.01) - tau_tunnel(T_tun - 0.01)) / 0.02
assert abs(rate_of_tau + 1) < 1e-4  # necessary condition at a peak, non-Arrhenius tau

sigma = 0.01  # eV, assumed spread of activation energies
J_spread = np.zeros_like(grid)
for u in np.linspace(-4, 4, 81):
    lj, _ = log_current(grid, arrhenius(grid, E + u * sigma, tau0), beta)
    J_spread += np.exp(-u * u / 2 + lj)
log_spread = np.log(np.maximum(J_spread, 1e-300))
shift_spread = vertex(grid, log_spread) - Tm_num
width_spread = half_width(grid, log_spread)

eps_r = 5.9  # rough
u_dd = dipole**2 * N / (4 * np.pi * const.epsilon_0 * eps_r) / const.e
thickness, diffusivity = 1e-3, 4e-6  # m, m^2/s (rough)
lag = beta * thickness**2 / (2 * diffusivity)
E_bind, T_room = 0.4, 300.0          # eV (rough), K
c_total = N / (4 / a**3)
K_d = np.exp(-E_bind / (k * T_room)) / 12
c_free = (-K_d + np.sqrt(K_d**2 + 4 * K_d * c_total)) / 2
w_m = 1 / (2 * tau_m)
D_free = 12 * w_m * hop_length**2 / 6  # free jumps taken as fast as bound ones
sigma_dc = N * c_free / c_total * const.e**2 * D_free / (const.k * Tm)
t_maxwell = eps_r * const.epsilon_0 / sigma_dc

print(f"activation energy E = {E:.2f} eV")
print(f"jump prefactor w0 = {w0:.1e} 1/s")
print(f"relaxation prefactor tau0 = {tau0:.1e} s")
print(f"heating rate = {beta:.2f} K/s = {beta*60:.1f} K/min")
print(f"E/(k beta tau0) = {E/(k*beta*tau0):.3e}")
print(f"Lambert argument = {0.5*np.sqrt(E/(k*beta*tau0)):.4e}")
print(f"x = E/(k Tm) = {x:.3f}")
print(f"Tm, formula = {Tm:.3f} K = {Tm-273.15:.2f} C")
print(f"Tm, integrated current = {Tm_num:.3f} K")
print(f"Tm, 12-site master equation = {Tm_sites:.3f} K")
print(f"x in the small-x test case = {x_small:.2f}")
print(f"tau(Tm) = {tau_m:.2f} s")
print(f"P(Tm)/P0 = {left:.4f}")
print(f"full width at half maximum = {width:.2f} K")
print(f"dTm/dln(beta) = {slope_beta:.3f} K")
print(f"Tm shift per 0.01 eV in E = {slope_E*0.01:.3f} K")
print(f"Tm at {b1:.2f} K/s = {T1:.3f} K")
print(f"Tm at {b2:.2f} K/s = {T2:.3f} K")
print(f"E from these two peaks = {E_back:.4f} eV")
print(f"dipole density = {N*1e-6:.1e} 1/cm3")
print(f"dopant site fraction = {c_total*1e6:.1f} ppm")
print(f"lattice constant (rough) = {a*1e9:.3f} nm")
print(f"dipole length = {hop_length*1e9:.3f} nm")
print(f"poling field = {field*1e-5:.1f} kV/cm")
print(f"poling temperature, time = {T_pole:.0f} K, {t_pole:.0f} s")
print(f"tau at poling temperature = {tau_pole:.1f} s")
print(f"pF/kT at poling = {dipole*field/(const.k*T_pole):.4f}")
print(f"equilibrium P at poling = {P_eq(T_pole)*1e8:.2f} pC/cm2")
print(f"frozen polarization P0 = {P0*1e8:.2f} pC/cm2")
print(f"peak current density = {J_peak*1e8:.3f} pA/cm2")
print("-- neglected effects --")
print(f"assumed next-nearest site energy = {gap:.2f} eV")
print(f"Tm shift, next-nearest sites only, unchanged outward rate = {shift_far:.2f} K")
print(f"assumed spread of E (std. dev.) = {sigma:.3f} eV")
print(f"Tm shift, spread of E = {shift_spread:.3f} K")
print(f"width with spread of E = {width_spread:.2f} K")
print(f"barrier frequency (rough) = {nu_barrier:.1e} Hz")
print(f"Tm shift, tunnelling = {T_tun-Tm_num:.3f} K")
print(f"relative permittivity (rough) = {eps_r:.1f}")
print(f"dipole-dipole energy at mean spacing, no local-field factor = {u_dd:.1e} eV")
print(f"kTm = {k*Tm:.4f} eV")
print(f"sample thickness = {thickness*1e3:.1f} mm")
print(f"thermal diffusivity (rough) = {diffusivity*1e4:.3f} cm2/s")
print(f"thermal lag across sample = {lag:.4f} K")
print(f"pair binding energy (rough) = {E_bind:.2f} eV")
print(f"dissociated fraction at 300 K = {c_free/c_total*100:.2f} %")
print(f"free-vacancy bulk conduction time at Tm = {t_maxwell:.1e} s")
print(f"Lorentz factor (eps+2)/3 = {(eps_r+2)/3:.2f}")
print("OK")
```

Running it gives:

```
activation energy E = 0.70 eV
jump prefactor w0 = 5.0e+13 1/s
relaxation prefactor tau0 = 1.0e-14 s
heating rate = 0.10 K/s = 6.0 K/min
E/(k beta tau0) = 8.123e+18
Lambert argument = 1.4251e+09
x = E/(k Tm) = 36.355
Tm, formula = 223.442 K = -49.71 C
Tm, integrated current = 223.442 K
Tm, 12-site master equation = 223.442 K
x in the small-x test case = 5.83
tau(Tm) = 61.46 s
P(Tm)/P0 = 0.3871
full width at half maximum = 14.49 K
dTm/dln(beta) = 5.826 K
Tm shift per 0.01 eV in E = 3.109 K
Tm at 0.05 K/s = 219.474 K
Tm at 0.20 K/s = 227.553 K
E from these two peaks = 0.7000 eV
dipole density = 1.0e+18 1/cm3
dopant site fraction = 44.9 ppm
lattice constant (rough) = 0.564 nm
dipole length = 0.399 nm
poling field = 10.0 kV/cm
poling temperature, time = 225 K, 600 s
tau at poling temperature = 47.8 s
pF/kT at poling = 0.0206
equilibrium P at poling = 43.81 pC/cm2
frozen polarization P0 = 44.89 pC/cm2
peak current density = 0.283 pA/cm2
-- neglected effects --
assumed next-nearest site energy = 0.05 eV
Tm shift, next-nearest sites only, unchanged outward rate = -2.22 K
assumed spread of E (std. dev.) = 0.010 eV
Tm shift, spread of E = -0.646 K
width with spread of E = 16.37 K
barrier frequency (rough) = 5.0e+12 Hz
Tm shift, tunnelling = -0.288 K
relative permittivity (rough) = 5.9
dipole-dipole energy at mean spacing, no local-field factor = 3.9e-05 eV
kTm = 0.0193 eV
sample thickness = 1.0 mm
thermal diffusivity (rough) = 0.040 cm2/s
thermal lag across sample = 0.0125 K
pair binding energy (rough) = 0.40 eV
dissociated fraction at 300 K = 1.86 %
free-vacancy bulk conduction time at Tm = 1.3e+05 s
Lorentz factor (eps+2)/3 = 2.63
OK
```
